# Phonon losses and the steady energy of electrons injected into an oxide

If every electron crossing an oxide is credited with the full energy \(qV\), a layer twice as thick at the same field appears to deliver twice the energy to its anode. Any estimate of anode heating or defect creation built on that number inherits the error. The voltage fixes the work done by the field, but not how that work is divided between the electron and the lattice.

## A counter-example: 16 V across 20 nm

Take an SiO2 layer of thickness \(d=20\) nm in a uniform field of magnitude \(F=8\) MV/cm, or 0.80 V/nm. The oxide voltage is \(V=Fd=16\) V. An electron starts at the cathode Fermi level, below an oxide barrier \(\phi=3.1\) eV. The force \(qF\), with \(q>0\) the elementary charge, points towards the anode, so the oxide band edge at distance \(x\) lies at \(\phi-qFx\) above the cathode Fermi level.

The electron tunnels until this edge has fallen to its own energy, at

\[
x_t=\frac{\phi}{qF}=\frac{3.1}{0.80}\ \text{nm}=3.875\ \text{nm}.
\]

It emerges there with essentially no kinetic energy. If it met no phonons in the remaining 16.125 nm, its kinetic energy above the local band edge at the anode would be

\[
qF(d-x_t)=qV-\phi=16-3.1=12.9\ \text{eV}.
\]

On entering an anode with the same barrier it would regain \(\phi\) and stand 16 eV above the anode Fermi level. This is the "full oxide-voltage energy".

Now let it scatter. The rough parameters are a phonon energy \(\hbar\omega=0.15\) eV, a mean free path \(l_{el}=1\) nm for elastic collisions and \(l_{ph}=2\) nm for phonon collisions, at 300 K. Each collision sends the electron in a random direction. A Monte Carlo simulation, which follows the flights and collisions one by one up to the first crossing of the anode plane, gives a mean arrival energy of 4.43 eV, with a statistical error of 0.04 eV. The missing energy is

\[
12.90-4.43\approx 8.5\ \text{eV},
\]

which is a net emission of about 56 phonons. Above the anode Fermi level the electron has \(4.43+3.1=7.53\) eV, less than half of 16 eV.

Keeping the field fixed and changing only the thickness shows where the full-energy picture works and where it fails:

| \(d\) (nm) | \(qV-\phi\) (eV) | mean arrival energy (eV) |
|---|---|---|
| 5 | 0.90 | 0.80 |
| 10 | 4.90 | 2.92 |
| 20 | 12.90 | 4.43 |
| 40 | 28.90 | 5.07 |
| 80 | 60.90 | 5.17 |

At 5 nm the electron spends only 1.1 nm in the conduction band and keeps most of its energy. Between 40 and 80 nm the voltage doubles, while the arrival energy changes by 0.10 eV, only twice the statistical error of 0.05 eV on each value.

## The general statement

Let \(N\) be the thermal phonon occupation and \(l\) the total mean free path, \(1/l=1/l_{el}+1/l_{ph}\). Far from the electrodes, the mean kinetic energy tends to

\[
\boxed{\langle\varepsilon\rangle=\tfrac32\theta,\qquad
\theta=(2N+1)\left[\frac{\hbar\omega}{2}+\frac{(qF)^2\,l\,l_{ph}}{3\hbar\omega}\right]}
\]

The voltage does not appear, only the field. The assumptions are these:

- The band is parabolic and isotropic, so the density of states \(g\) and the speed \(v\) both vary as \(\sqrt\varepsilon\).
- There is one phonon energy, and every collision randomizes the direction.
- Scattering rates are proportional to the density of final states. The elastic rate is \(v(\varepsilon)/l_{el}\). The emission and absorption rates are
\[
\frac{N+1}{2N+1}\frac{v(\varepsilon-\hbar\omega)}{l_{ph}},\qquad
\frac{N}{2N+1}\frac{v(\varepsilon+\hbar\omega)}{l_{ph}},
\]
which add up to nearly \(v(\varepsilon)/l_{ph}\) when \(\varepsilon\gg\hbar\omega\).
- Electrons are dilute and do not ionize the oxide, and \(\theta\) is large compared with both \(\hbar\omega\) and \(qFl\).

## Proof

**Heating by the field.** Let \(\mu\) be the cosine of the angle between velocity and force. Write the occupation of a state as \(f(\varepsilon)+\mu f_1(\varepsilon)\), with \(f_1\) small. In a uniform steady state the Boltzmann equation balances the force against collisions. Since \(\partial\varepsilon/\partial p_x=v\mu\), the part proportional to \(\mu\) reads

\[
qFv\mu f'=-\frac{v}{l}\,\mu f_1
\quad\Rightarrow\quad f_1=-qFl\,f'.
\]

Scattering into a state carries no \(\mu\)-dependence, because directions are randomized; that is why the full rate \(v/l\) appears.

An electron gains energy at the rate \(qFv\mu\). The number driven upward through energy \(\varepsilon\) per unit time is this rate averaged over directions. The average of \(\mu\) is zero and that of \(\mu^2\) is \(1/3\), so

\[
J_F=g\,qFv\,\frac{f_1}{3}=-\frac{(qF)^2\,l\,v}{3}\,g f' .
\]

This is diffusion in energy: flights along the force gain, flights against it lose, and a falling \(f\) makes the net flow upward.

**Cooling by phonons.** Since \(v/g\) is constant, define the constant \(B\) by \(Bg(\varepsilon)=v(\varepsilon)/[l_{ph}(2N+1)]\). Emission carries an electron down through \(\varepsilon\) if it starts at \(\varepsilon+s\) with \(0<s<\hbar\omega\). Absorption is the reverse hop. The net downward flow is

\[
J_P=\int_0^{\hbar\omega}\!B\,g(\varepsilon+s)\,g(\varepsilon+s-\hbar\omega)
\big[(N+1)f(\varepsilon+s)-Nf(\varepsilon+s-\hbar\omega)\big]ds .
\]

Expand to first order in the hop. The bracket becomes

\[
(N+1)(f+sf')-N\big(f+(s-\hbar\omega)f'\big)=f+(s+N\hbar\omega)f' .
\]

The product of densities becomes \(g^2+gg'(2s-\hbar\omega)\), whose correction integrates to zero over the interval. With \(\int_0^{\hbar\omega}s\,ds=(\hbar\omega)^2/2\),

\[
J_P=\frac{\hbar\omega\,v g}{l_{ph}(2N+1)}
\left[f+(2N+1)\frac{\hbar\omega}{2}f'\right].
\]

**Balance.** In the steady state the number of electrons above any energy is constant, so \(J_F=J_P\). The factor \(vg\) cancels. Multiplying by \(l_{ph}(2N+1)/\hbar\omega\) and collecting the terms in \(f'\) gives

\[
f+\theta f'=0\quad\Rightarrow\quad f\propto e^{-\varepsilon/\theta},
\]

with the stated \(\theta\). The mean over electrons has the weight \(g\propto\sqrt\varepsilon\):

\[
\langle\varepsilon\rangle=\frac{\int_0^\infty\varepsilon^{3/2}e^{-\varepsilon/\theta}d\varepsilon}
{\int_0^\infty\varepsilon^{1/2}e^{-\varepsilon/\theta}d\varepsilon}=\frac32\theta ,
\]

where one integration by parts of the numerator supplies the factor \(3\theta/2\). This proves the statement.

An average per unit of path travelled has the extra weight \(v\), hence a total weight \(\varepsilon\), and equals \(2\theta^3/\theta^2=2\theta\).

## Reading the result

For the example, \(l=1/(1+0.5)=0.667\) nm and \(N=0.003\). The bracket in \(\theta\) is

\[
0.075+\frac{0.80^2\times0.667\times2}{3\times0.15}=0.075+1.896=1.971\ \text{eV}.
\]

Multiplication by \(2N+1=1.006\) gives \(\theta=1.98\) eV and

\[
\langle\varepsilon\rangle=2.97\ \text{eV}=4.77\times10^{-19}\ \text{J}.
\]

The simulation, which assumes neither small anisotropy nor an exponential distribution, gives 3.01 eV. The expansion works although its parameter \(f_1/f=qFl/\theta=0.533/1.983=0.27\) is not very small.

The power balance shows where the energy goes. The drift velocity is the directional average of \(v\mu\), and \(f_1=qFl\,f/\theta\), so

\[
v_d=\frac{\int g v f_1\,d\varepsilon}{3\int g f\,d\varepsilon}
=\frac{qFl}{3\theta}\langle v\rangle .
\]

The electron therefore travels \(3\theta/(qFl)=11.2\) nm of path for each nanometre of progress. The leading phonon loss is \(\hbar\omega/[l_{ph}(2N+1)]=0.0745\) eV per nanometre of path. The derivative term in \(J_P\) reduces it by the factor \(1-(2N+1)\hbar\omega/(2\theta)=0.962\). Per nanometre of progress the loss is

\[
11.16\times0.0745\times0.962=0.80\ \text{eV},
\]

equal to the work done by the field. Further voltage at the same field then heats the lattice.

Two limits are useful. When the field term dominates, the energy grows as \(F^2\) at fixed mean free paths: the formula gives 1.72, 2.97 and 4.58 eV at 6, 8 and 10 MV/cm. When \(F\to0\), the Bose occupation gives \(2N+1=\coth(\hbar\omega/2k_BT)\), so \(\theta\to(\hbar\omega/2)\coth(\hbar\omega/2k_BT)\). This tends to \(k_BT\) for \(k_BT\gg\hbar\omega\), as equilibrium requires. At low field and low temperature \(\theta\) is no longer large compared with \(\hbar\omega\), and the expansion fails.

## How thick is thick enough?

Work to leading order with emission alone, so that \(\theta=(qF)^2l\,l_{ph}/(3\hbar\omega)\). For a steady beam that varies with position, the Boltzmann equation gains the term \(v\mu\,\partial_xf\), and

\[
f_1=-l(\partial_x+qF\partial_\varepsilon)f .
\]

Electrons flow in position at the rate \(gvf_1/3\), and in energy at \(qFgvf_1/3-\hbar\omega vgf/l_{ph}\). Conservation requires the sum of \(\partial_x\) of the first and \(\partial_\varepsilon\) of the second to vanish. Using \(vg\propto\varepsilon\) and reversing the overall sign,

\[
\frac l3(\partial_x+qF\partial_\varepsilon)\big[\varepsilon(\partial_x+qF\partial_\varepsilon)f\big]
+\frac{\hbar\omega}{l_{ph}}\partial_\varepsilon(\varepsilon f)=0 .
\]

Set \(u=\varepsilon/\theta\) and \(X=qFx/\theta\), with \(x\) measured from the tunnel exit. The first coefficient becomes \((qF)^2l/(3\theta)\), which equals \(\hbar\omega/l_{ph}\), so both coefficients cancel:

\[
(\partial_X+\partial_u)\big[u(\partial_X+\partial_u)f\big]+\partial_u(uf)=0 .
\]

The combination \(\tau=X-u\) is the work done by the field minus the kinetic energy, that is, the energy already lost to phonons in units of \(\theta\). In the variables \((\tau,u)\), \(\partial_X\) becomes \(\partial_\tau\) and \(\partial_u\) becomes \(\partial_u-\partial_\tau\). Their sum is simply \(\partial_u\), and

\[
u\,\partial_\tau f=\partial_u\big[u(\partial_uf+f)\big].
\]

With \(f=e^{-u}\chi\) we have \(\partial_uf+f=e^{-u}\partial_u\chi\), hence

\[
u e^{-u}\,\partial_\tau\chi=\partial_u\big(u e^{-u}\,\partial_u\chi\big).
\]

A constant \(\chi\) is the steady state. A decaying mode \(\chi=e^{-\lambda\tau}\varphi(u)\) obeys

\[
u\varphi''+(1-u)\varphi'+\lambda u\varphi=0 .
\]

Try \(\varphi=e^{u/3}(1-u/3)\). Then \(\varphi'=-\tfrac u9e^{u/3}\) and \(\varphi''=-(\tfrac19+\tfrac u{27})e^{u/3}\), so

\[
u\varphi''+(1-u)\varphi'=e^{u/3}\left(-\frac{2u}{9}+\frac{2u^2}{27}\right)
=-\frac29\,u\varphi .
\]

Thus \(\lambda=2/9\). This function is normalizable with the weight \(ue^{-u}\) and has one node, so by the oscillation theorem it is the first mode above the nodeless steady one. Numerical diagonalization gives 0.22223 for the lowest nonzero rate. The higher modes lie close above it. With \(s=n/(2n+1)\), the function \(e^{su}L_n\big((1-2s)u\big)\), where \(L_n\) is a Laguerre polynomial, solves the same equation with \(\lambda=s(1-s)\). This gives \(2/9,\ 6/25,\ 12/49,\dots\), tending to \(1/4\). The relaxation is therefore not a single exponential, and \(2/9\) sets only its slowest part.

At fixed kinetic energy the mode decays as \(e^{-2X/9}\), that is, over the length

\[
L=\frac{9\theta}{2qF}=\frac{4.5\times1.983}{0.80}\ \text{nm}=11.2\ \text{nm}.
\]

(The equality with the path ratio above is an accident of \(l=2/3\) nm.) The 20 nm layer leaves a distance of 16.1 nm between the tunnel exit and the anode, about 1.4 times this longest relaxation length, so in this model its arrival energy has not yet saturated. Over the first few tens of nanometres the arrival energy approaches its limit somewhat faster, over roughly 8 to 9 nm.

The saturated arrival energy, 5.17 eV, differs from the bulk mean of 2.97 eV because it is a different average. It counts each electron once, at its first crossing of an absorbing plane, whereas the bulk mean weights electrons by the time they spend in the oxide. The formula for \(\langle\varepsilon\rangle\) must not be used as the energy delivered to the anode; here the simulation supplies that number.

## The model beside real oxides

The layer resembles the thick SiO2 used in injection tests and high-voltage gate stacks, and mean energies of a few eV are the right rough size there. The field is close to the rough 10 MV/cm at which good films break down. The mean free paths are effective values, and \(\theta\) is nearly proportional to their product \(l\,l_{ph}\). For a high-k film the barrier, phonons and paths must be replaced. In a layer thinner than \(x_t\), about 3.9 nm here, the electron tunnels straight into the anode and this theory does not apply.

A large uncertainty is the band shape. Let \(\varepsilon(1+\alpha\varepsilon)=p^2/2m\), with \(\alpha=0.1\) per eV. At fixed mean free paths \(\theta\) is unchanged, because \(vg\) cancels in the balance, but the larger density of states at high energy raises the mean to about 4 eV. At fixed coupling the rates follow \(g\), so each inverse path grows as \(g/v\propto(1+2\alpha\varepsilon)^2\). The field term of \(\theta\), which contains the product \(l\,l_{ph}\), is then divided by \((1+2\alpha\varepsilon)^4\). If the small \(\hbar\omega/2\) term is scaled in the same way for simplicity, \(f'/f\approx-(1+2\alpha\varepsilon)^4/\theta\), and the mean falls to about 1.1 eV if the stated paths hold at the band bottom. The \(F^2\) law therefore belongs to constant mean free paths. The result depends on the energy at which the paths are fitted: at 2 or 3 eV the drop is smaller, and at 5 eV the mean rises instead. The relaxation length is equally tied to constant paths. At fixed coupling the arrival energy is already within a few per cent of saturation at a thickness of 10 nm (paths fitted at the band bottom) or 14 nm (fitted at 3 eV), so the 11 nm found above should not be read as the heating distance of a real oxide.

Polar phonons may add a loss. For coupling to the lattice polarization, the golden rule, integrated over final directions, gives the emission loss per unit path

\[
\frac{q^2}{4\pi\epsilon_0}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right)
\frac{m(\hbar\omega)^2}{2\hbar^2\varepsilon}
\ln\frac{\sqrt\varepsilon+\sqrt{\varepsilon-\hbar\omega}}{\sqrt\varepsilon-\sqrt{\varepsilon-\hbar\omega}} .
\]

The logarithm comes from averaging the inverse square of the phonon wavevector over angle. With rough values \(\kappa_\infty=2.25\), \(\kappa_s=3.9\) and half the free-electron mass, this is 0.029 eV/nm at the mean energy, against 0.0745 eV/nm in the model. The loss is proportional to the mass, so a heavier mass at high energy would raise it. At the mass used here it is a high estimate, because it assigns the whole lattice polarization to the 0.15 eV phonon, while SiO2 also has a softer polar mode. Adding it in full, with \(l\) unchanged, lowers the mean to 2.1 eV; if \(l_{ph}\) already includes polar losses, this counts them twice.

Other effects can be estimated too. A trapped sheet of \(10^{12}\) electrons per cm² changes the field by 0.46 MV/cm across it, and a field raised by that amount gives 3.3 eV. The image force moves the tunnel exit from 3.88 to 3.82 nm. About 3% of the electrons lie above a rough ionization threshold of 9 eV, where the model omits pair creation. This is a share at one instant and understates the effect in thick layers. Within the model about 10% of the electrons arrive above 9 eV at 40 and 80 nm. About one third (40 nm) and two thirds (80 nm) pass 9 eV at some point on the way, against about 3% at 20 nm. The 40 and 80 nm rows of the table, and the saturated 5.17 eV, therefore lie outside the no-ionization assumption and overestimate the arrival energy. The band-shape estimates move the steady energy up by about one electronvolt or down by nearly two, so 3 eV is a model value, uncertain by at least about one electronvolt. Classical flights between collisions are themselves an approximation: with half the free-electron mass, \(\hbar v/l\) is about 1.4 eV at the mean energy, so the electron's energy is not sharply defined between collisions. The numerical output below lists the values used.

## Table of computed values

```
test case: theta / phonon energy = 13.83
  mean energy, MC / formula = 1.000
  path average, MC / formula = 0.999
  drift ratio, MC 0.0483, formula 0.0482
  N = 1: master equation / formula = 1.0010
slowest relaxation rate = 0.22223; 2/9 = 0.22222
  loss 2 theta: path mean MC 1.577, theory 1.543 theta
  loss 4 theta: path mean MC 1.800, theory 1.786 theta
  loss 8 theta: path mean MC 1.958, theory 1.938 theta
inputs: field 8.0 MV/cm = 0.80 V/nm, barrier 3.1 eV
  phonon 0.15 eV, l_el 1.0 nm, l_ph 2.0 nm, 300 K
total mean free path = 0.6667 nm
phonon occupation at 300 K = 0.00303
energy gained per mean free path = 0.533 eV
theta = 1.983 eV
steady mean energy, formula = 2.975 eV = 4.766e-19 J
steady mean energy, Monte Carlo = 3.007 eV
path-averaged energy: formula 3.966, MC 4.011 eV
path per forward distance: formula 11.16, MC 11.18
relaxation length = 11.16 nm
tunnel exit distance = 3.875 nm
arrival kinetic energy at anode, MC (oxide band edge = 0):
  5 nm, 4 V: ballistic 0.90, MC 0.80 +- 0.00 eV
  10 nm, 8 V: ballistic 4.90, MC 2.92 +- 0.02 eV
  20 nm, 16 V: ballistic 12.90, MC 4.43 +- 0.04 eV
  40 nm, 32 V: ballistic 28.90, MC 5.07 +- 0.05 eV
  80 nm, 64 V: ballistic 60.90, MC 5.17 +- 0.05 eV
20 nm: net phonons emitted = 56.4
20 nm: energy above anode Fermi level = 7.53 eV
6 MV/cm: mean formula 1.723, master eq. 1.747 eV
8 MV/cm: mean formula 2.975, master eq. 2.999 eV
10 MV/cm: mean formula 4.585, master eq. 4.609 eV
neglected effects (steady mean energy unless stated):
  nonparabolicity 0.1/eV, fixed paths: 4.00 eV
  nonparabolicity, fixed coupling: 1.11 eV
  polar inputs: mass 0.5 m0, kappa 2.25 and 3.9
  polar loss at mean energy: 0.0292 eV/nm
  model loss per path: 0.0745 eV/nm
  with added polar loss: 2.06 eV
  at 400 K: 3.034 eV
  tunnel exit with image force: 3.823 nm
  trapped sheet 1e+12 cm^-2: field change 0.464 MV/cm
  mean energy at the raised field: 3.32 eV
  fraction above 9 eV: Maxwell 0.0283, MC 0.0293
```
